**Rabi frequency of an electron spin in a dot shaken across a field gradient**

The program tests f_R = g μ_B b x0/(2h), where g is the g factor, μ_B the Bohr magneton, b the transverse field gradient, x0 the displacement amplitude and h the Planck constant. It builds the orbital-plus-spin Hamiltonian, propagates it over one drive period without the rotating-wave approximation, and asserts that the quasi-energy gap agrees with the formula once the finite-frequency response of the dot is included. It also asserts the sin² law for the flip probability, the factor of two between linear and circular driving, and, for the spin alone, the leading resonance shift. Further assertions cover spin-orbit driving, a curved field profile, slow detuning, vertical motion in the interface well and the tunnelling integral. For x0 = 1 nm, b = 1 mT/nm and g = 2, the formula gives 13.996 MHz and the full model 14.008 MHz. The output shows that a spin-orbit coupling proportional to pσ_y, with the static field along z and the gradient field along x, moves the quasi-energy gap to 12.62 or 15.42 MHz for a spin-orbit length of 10 µm, depending on the sign of the coupling. Both values are for a drive kept at the bare Larmor frequency, slightly off the shifted resonance.

## Program and output

```python
"""Electron-spin resonance by shaking a quantum dot in a field gradient.

Result under test: f_R = g mu_B b x0 / (2 h), with flip probability
sin^2(pi f_R t) at resonance.
  g   g factor              mu_B  Bohr magneton      h  Planck constant
  b   transverse gradient   x0    displacement amplitude (not peak to peak)
Independent road: one-period propagator of the full orbital + spin
Hamiltonian, without the rotating-wave approximation.
Working units: energies / h in GHz, times in ns, lengths in nm, fields in mT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import schur, eigh_tridiagonal
from scipy.special import ai_zeros

h, hbar, e, kB = const.h, const.hbar, const.e, const.k
mu_B = const.physical_constants["Bohr magneton"][0]

# ---------------- inputs (round or rough typical values) ----------------
g = 2.0
x0 = 1.0                 # nm
b = 1.0                  # mT/nm
B0 = 500.0               # mT
E_orb = 2.0              # meV, in-plane orbital energy
m_in, m_out = 0.19, 0.92  # silicon masses / electron mass
so_length = 1.0e4        # nm, hbar / (m alpha)
E_valley = 0.2           # meV

gamma = g * mu_B / h * 1e-12            # GHz per mT
f_L = gamma * B0
f_0 = E_orb * 1e-3 * e / h * 1e-9
m = m_in * const.m_e
omega_0 = 2 * np.pi * f_0 * 1e9
ell = np.sqrt(hbar / (m * omega_0)) * 1e9
E_drive = m * omega_0**2 * x0 * 1e-9 / e     # V/m, slow-drive relation
f_R = gamma * b * x0 / 2
dynamic = 1 / (1 - (f_L / f_0)**2)

sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
n_steps = 2000
phase_mid = 2 * np.pi * (np.arange(n_steps) + 0.5) / n_steps
phase_end = 2 * np.pi * (np.arange(n_steps) + 1.0) / n_steps


def propagate(H, f):
    """Short-time propagators and their product over one drive period."""
    dt = 1 / (f * len(H))
    val, vec = np.linalg.eigh(H)
    steps = (vec * np.exp(-2j * np.pi * val * dt)[:, None, :]) \
        @ vec.conj().transpose(0, 2, 1)
    U = np.eye(H.shape[1], dtype=complex)
    for step in steps:
        U = step @ U
    return U, steps


def spin_gap(U, f):
    """Quasi-energy gap of the two states in the lowest orbital."""
    T, Z = schur(U, output="complex")
    weight = np.sum(abs(Z[:2])**2, axis=0)
    i, j = np.argsort(weight)[-2:]
    lam = np.diag(T)
    gap = abs(np.angle(lam[i] * lam[j].conj())) / (2 * np.pi) * f
    return gap, Z[:, [i, j]]


# ---------------- full orbital + spin model ----------------
n_orb = 8
lower = np.diag(np.sqrt(np.arange(1, n_orb)), 1).astype(complex)
raise_ = lower.conj().T
one_orb, one_spin = np.eye(n_orb), np.eye(2)
X_orb = ell / np.sqrt(2) * (lower + raise_)
X = np.kron(X_orb, one_spin)


def full_model(amplitude, gradient, inverse_so):
    H0 = f_0 * np.kron(raise_ @ lower, one_spin)
    H0 = H0 + f_L / 2 * np.kron(one_orb, sz)
    H0 = H0 + gamma * gradient / 2 * np.kron(X_orb, sx)
    P_orb = 1j * (raise_ - lower) / np.sqrt(2)      # p * ell / hbar
    H0 = H0 + f_0 * ell * inverse_so * np.kron(P_orb, sy)
    force = f_0 * amplitude / ell**2                # e E / h in GHz/nm
    H = H0 - force * np.sin(phase_mid)[:, None, None] * X
    return propagate(H, f_L)


U, steps = full_model(x0, b, 0.0)
gap_full, modes = spin_gap(U, f_L)
assert abs(gap_full / (f_R * dynamic) - 1) < 2e-4
assert abs(gap_full / f_R - 1) < 2e-3
U_half, _ = full_model(x0 / 2, b, 0.0)
gap_half, _ = spin_gap(U_half, f_L)
assert abs(gap_half / (f_R * dynamic / 2) - 1) < 2e-4

# actual displacement in each of the two driven spin states
swing = []
for k in range(2):
    psi = modes[:, k].copy()
    pos = np.empty(n_steps)
    for s in range(n_steps):
        psi = steps[s] @ psi
        pos[s] = np.vdot(psi, X @ psi).real
    swing.append(2 * np.mean(pos * np.sin(phase_end)))
x_mean = np.mean(swing)
spin_push = abs(swing[0] - swing[1]) / 2
push_formula = gamma * b / 2 * ell**2 / f_0
assert abs(x_mean / (x0 * dynamic) - 1) < 2e-4
assert abs(spin_push / push_formula - 1) < 0.02

# flip probability followed directly, once per drive period
psi = np.zeros(2 * n_orb, complex)
psi[1] = 1.0
n_per = 1000
P_up = np.empty(n_per)
for k in range(n_per):
    psi = U @ psi
    P_up[k] = np.sum(abs(psi[0::2])**2)
t = np.arange(1, n_per + 1) / f_L
worst = np.max(abs(P_up - np.sin(np.pi * f_R * dynamic * t)**2))
assert worst < 5e-3
t_top = t[np.argmax(P_up)]

# ---------------- spin alone: linear and circular fields ----------------
c, s = np.cos(phase_mid)[:, None, None], np.sin(phase_mid)[:, None, None]
half_B1 = gamma * b * x0 / 2
gap_lin, _ = spin_gap(propagate(f_L/2*sz + half_B1*c*sx, f_L)[0], f_L)
gap_circ, _ = spin_gap(
    propagate(f_L/2*sz + half_B1*(c*sx + s*sy), f_L)[0], f_L)
gap_wrong, _ = spin_gap(
    propagate(f_L/2*sz + half_B1*(c*sx - s*sy), f_L)[0], f_L)
assert abs(gap_lin / f_R - 1) < 1e-4
assert abs(gap_circ / (2 * f_R) - 1) < 1e-4
assert gap_wrong < 0.01 * f_R

# resonance shift, tested with a strong drive: f = 1, f_R = 0.05
strong, d = 0.05, 0.01
sq = [spin_gap(propagate((1 + q)/2*sz + strong*c*sx, 1.0)[0], 1.0)[0]**2
      for q in (-d, 0.0, d)]
vertex = d * (sq[0] - sq[2]) / (2 * (sq[0] + sq[2] - 2 * sq[1]))
assert abs(-vertex / (strong**2 / 4) - 1) < 0.03
shift = f_R**2 / (4 * f_L)

# longitudinal gradient moving with the dot
b_long = 0.3
H_long = f_L/2*sz + half_B1*c*sx + gamma*b_long*x0/2*c*sz
gap_long, _ = spin_gap(propagate(H_long, f_L)[0], f_L)
change_long = abs(gap_long / gap_lin - 1)
assert change_long < 1e-4

# ---------------- intrinsic spin-orbit driving ----------------
f_so = f_L * x0 / so_length
gap_so, _ = spin_gap(full_model(x0, 0.0, 1 / so_length)[0], f_L)
gap_p, _ = spin_gap(full_model(x0, b, 1 / so_length)[0], f_L)
gap_m, _ = spin_gap(full_model(x0, b, -1 / so_length)[0], f_L)
assert abs(gap_so / (f_so * dynamic) - 1) < 1e-3
assert abs(abs(gap_p - gap_m) / (2 * f_so * dynamic) - 1) < 3e-3

# ---------------- curved field profile: b L sin(x / L) ----------------
L_mag = 100.0
grid = np.linspace(-120, 120, 24001)


def mean_field(centre):
    density = np.exp(-(grid - centre)**2 / ell**2)
    return np.sum(density * b * L_mag * np.sin(grid / L_mag)) / density.sum()


slope = (mean_field(x0) - mean_field(-x0)) / (2 * x0)
assert abs(slope / (b * np.exp(-ell**2 / (4 * L_mag**2))) - 1) < 1e-4

# ---------------- slow detuning noise during one flip ----------------
T2_star = 1000.0                                  # ns
sigma_f = np.sqrt(2) / (2 * np.pi * T2_star)      # GHz
node, wt = np.polynomial.hermite.hermgauss(40)
r2 = 2 * (sigma_f * node / f_R)**2
P_flip = np.sin(np.pi / 2 * np.sqrt(1 + r2))**2 / (1 + r2)
loss = np.sum(wt * (1 - P_flip)) / np.sqrt(np.pi)
assert abs(loss / (sigma_f / f_R)**2 - 1) < 0.01

# ---------------- vertical motion in the triangular well ----------------
F_si = 1.0e7                                      # V/m
kin = hbar**2 / (2 * m_out * const.m_e) / e * 1e18   # eV nm^2
dz = 0.02
z = dz * np.arange(1, 1501)


def well(F):
    diag = 2 * kin / dz**2 + F * 1e-9 * z
    off = -kin / dz**2 * np.ones(len(z) - 1)
    val, vec = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))
    return val[0], np.sum(z * vec[:, 0]**2)


E_1, z_mean = well(F_si)
a_1 = -ai_zeros(1)[0][0]
z_formula = 2 / 3 * a_1 * (kin / (F_si * 1e-9))**(1 / 3)
assert abs(z_mean / z_formula - 1) < 1e-3
dz_dF = (well(1.02 * F_si)[1] - well(0.98 * F_si)[1]) / (0.04 * F_si)
assert abs(dz_dF / (-z_formula / (3 * F_si)) - 1) < 5e-3
z_swing = abs(dz_dF) * E_drive

# ---------------- oxide field and tunnelling ----------------
F_ox = F_si * 11.7 / 3.9                          # V/m
t_ox, barrier, m_ox, F_break = 10.0, 3.1, 0.42, 10.0
phi = barrier - E_1
k_unit = np.sqrt(2 * m_ox * const.m_e * e) / hbar * 1e-9   # 1/(nm eV^0.5)
drop = F_ox * 1e-9
wkb = quad(lambda u: 2 * k_unit * np.sqrt(phi - drop * u), 0, t_ox)[0]
wkb_closed = 4*k_unit/(3*drop) * (phi**1.5 - (phi - drop*t_ox)**1.5)
assert abs(wkb / wkb_closed - 1) < 1e-8
log_rate = np.log10(E_1 * e / h) - wkb / np.log(10)

# ---------------- temperature ----------------
E_Z = f_L * 1e9 * h / e * 1e3                     # meV


def thermal(T):
    kT = kB * T / e * 1e3
    return np.tanh(E_Z / (2 * kT)), np.exp(-E_valley / kT)


pol_cold, val_cold = thermal(0.1)
pol_warm, val_warm = thermal(1.0)

print(f"g factor: {g:.1f}")
print(f"displacement amplitude: {x0:.1f} nm")
print(f"transverse gradient: {b:.1f} mT/nm")
print(f"static field: {B0/1e3:.2f} T")
print(f"g mu_B / h: {gamma*1e3:.3f} GHz/T")
print(f"oscillating field amplitude: {b*x0:.2f} mT")
print(f"Larmor frequency: {f_L:.3f} GHz")
print(f"Rabi frequency, formula: {f_R*1e3:.3f} MHz")
print(f"Rabi angular frequency: {2*np.pi*f_R*1e3:.2f} rad/us")
print(f"flip time, formula: {1/(2*f_R):.2f} ns")
print(f"Rabi frequency, full model: {gap_full*1e3:.3f} MHz")
print(f"same, half the amplitude: {gap_half*1e3:.3f} MHz")
print(f"time of highest flip probability: {t_top:.2f} ns")
print(f"highest flip probability: {P_up.max():.5f}")
print(f"largest deviation from sin^2 law: {worst:.1e}")
print(f"spin alone, linear field: {gap_lin*1e3:.3f} MHz")
print(f"spin alone, circular field: {gap_circ*1e3:.3f} MHz")
print(f"gap, wrong-sense circular field: {gap_wrong*1e6:.1f} kHz")
print(f"spin alone, resonance shift f_R^2/(4 f_L): {shift*1e6:.2f} kHz")
print(f"orbital energy: {E_orb:.1f} meV")
print(f"orbital frequency: {f_0:.1f} GHz")
print(f"in-plane mass: {m_in:.2f} m_e")
print(f"oscillator length: {ell:.2f} nm")
print(f"electric drive amplitude: {E_drive*1e-8:.3e} MV/cm")
print(f"finite-frequency factor: {dynamic:.6f}")
print(f"mean displacement, full model: {x_mean:.5f} nm")
print(f"spin-dependent push: {spin_push:.5f} nm")
print(f"spin-orbit length: {so_length:.0f} nm")
print(f"spin-orbit Rabi frequency alone: {gap_so*1e3:.3f} MHz")
print(f"both drives, positive sign: {gap_p*1e3:.2f} MHz")
print(f"both drives, negative sign: {gap_m*1e3:.2f} MHz")
print(f"magnet profile length: {L_mag:.0f} nm")
print(f"gradient averaged over dot: {slope:.4f} mT/nm")
print(f"longitudinal gradient: {b_long:.1f} mT/nm")
print(f"relative change of f_R from it: {change_long:.1e}")
print(f"dephasing time: {T2_star:.0f} ns")
print(f"rms detuning: {sigma_f*1e3:.3f} MHz")
print(f"flip error from detuning: {loss:.2e}")
print(f"static field in silicon: {F_si*1e-8:.2f} MV/cm")
print(f"out-of-plane mass: {m_out:.2f} m_e")
print(f"mean depth below oxide: {z_mean:.2f} nm")
print(f"vertical swing, equal ac field: {z_swing:.2e} nm")
print(f"drive-field ratio, heavy axis in plane: {m_out/m_in:.2f}")
print(f"oxide field: {F_ox*1e-8:.2f} MV/cm")
print(f"rough oxide breakdown field: {F_break:.0f} MV/cm")
print(f"oxide thickness: {t_ox:.0f} nm; barrier: {barrier:.1f} eV")
print(f"oxide tunnelling mass: {m_ox:.2f} m_e")
print(f"log10 of tunnelling rate in 1/s: {log_rate:.1f}")
print(f"Zeeman energy: {E_Z:.4f} meV")
print(f"valley splitting: {E_valley:.1f} meV")
print(f"spin polarization at 0.1 K: {pol_cold:.4f}")
print(f"spin polarization at 1 K: {pol_warm:.3f}")
print(f"valley Boltzmann factor at 0.1 K: {val_cold:.1e}")
print(f"valley Boltzmann factor at 1 K: {val_warm:.3f}")
print("all tests passed")
```

Printed output:

```
g factor: 2.0
displacement amplitude: 1.0 nm
transverse gradient: 1.0 mT/nm
static field: 0.50 T
g mu_B / h: 27.992 GHz/T
oscillating field amplitude: 1.00 mT
Larmor frequency: 13.996 GHz
Rabi frequency, formula: 13.996 MHz
Rabi angular frequency: 87.94 rad/us
flip time, formula: 35.72 ns
Rabi frequency, full model: 14.008 MHz
same, half the amplitude: 7.004 MHz
time of highest flip probability: 35.72 ns
highest flip probability: 1.00000
largest deviation from sin^2 law: 1.2e-06
spin alone, linear field: 13.996 MHz
spin alone, circular field: 27.992 MHz
gap, wrong-sense circular field: 14.0 kHz
spin alone, resonance shift f_R^2/(4 f_L): 3.50 kHz
orbital energy: 2.0 meV
orbital frequency: 483.6 GHz
in-plane mass: 0.19 m_e
oscillator length: 14.16 nm
electric drive amplitude: 9.974e-05 MV/cm
finite-frequency factor: 1.000838
mean displacement, full model: 1.00084 nm
spin-dependent push: 0.00581 nm
spin-orbit length: 10000 nm
spin-orbit Rabi frequency alone: 1.401 MHz
both drives, positive sign: 12.62 MHz
both drives, negative sign: 15.42 MHz
magnet profile length: 100 nm
gradient averaged over dot: 0.9950 mT/nm
longitudinal gradient: 0.3 mT/nm
relative change of f_R from it: 4.5e-08
dephasing time: 1000 ns
rms detuning: 0.225 MHz
flip error from detuning: 2.59e-04
static field in silicon: 0.10 MV/cm
out-of-plane mass: 0.92 m_e
mean depth below oxide: 2.50 nm
vertical swing, equal ac field: 8.32e-04 nm
drive-field ratio, heavy axis in plane: 4.84
oxide field: 0.30 MV/cm
rough oxide breakdown field: 10 MV/cm
oxide thickness: 10 nm; barrier: 3.1 eV
oxide tunnelling mass: 0.42 m_e
log10 of tunnelling rate in 1/s: -36.3
Zeeman energy: 0.0579 meV
valley splitting: 0.2 meV
spin polarization at 0.1 K: 0.9976
spin polarization at 1 K: 0.324
valley Boltzmann factor at 0.1 K: 8.3e-11
valley Boltzmann factor at 1 K: 0.098
all tests passed
```
